Why stronger electron-phonon coupling gives diminishing returns in hot-electron cooling

**Question.** Electrons heated by a strong field in a polar semiconductor such as GaN cool mainly by emitting longitudinal-optical (LO) phonons. If the coupling to these phonons were made stronger, each emission would come sooner. Why does the cooling not improve in proportion, and what limits it?

**The mechanism**

An emitted LO phonon has not yet left the problem. It stays in its mode until it decays into other lattice vibrations, after a lifetime τ_p, and until then the electrons can reabsorb it. The coupling that speeds emission speeds reabsorption by the same factor. Energy therefore passes through two stages in series, electrons to LO phonons and LO phonons to lattice, and coupling shortens the first stage alone.

**Rate equation for one mode**

Let N_q be the occupation of the LO mode with wavevector q and energy ħω, the same for all q. The electrons have a Fermi-Dirac distribution f at temperature T_e, without drift for now, in one parabolic band of mass m. The lattice stays at T_L. A factor λ multiplies the squared coupling; λ = 1 is the material itself. With absorption coefficient A_q and emission coefficient B_q, both at λ = 1,

dN_q/dt = λ[B_q(N_q + 1) − A_q N_q] − (N_q − N_L)/τ_p.

Here N_L = 1/[exp(ħω/k_BT_L) − 1], and N_e is the same function at T_e.

Absorption takes an electron from energy E to E′ = E + ħω and carries the weight f(E)[1 − f(E′)]. Emission is the reverse and carries f(E′)[1 − f(E)]. Since f/(1 − f) = exp[−(E − μ)/k_BT_e], with μ the chemical potential, the second weight is exp(−ħω/k_BT_e) times the first for every pair of states. Hence B_q = A_q exp(−ħω/k_BT_e), also for degenerate electrons. Define the net damping rate Γ_q = A_q − B_q. Then

B_q/Γ_q = 1/[exp(ħω/k_BT_e) − 1] = N_e,

B_q(N_q + 1) − A_qN_q = B_q − Γ_qN_q = Γ_q(N_e − N_q).

The electrons pull the mode towards N_e at rate λΓ_q, while decay pulls it towards N_L at rate 1/τ_p:

dN_q/dt = λΓ_q(N_e − N_q) − (N_q − N_L)/τ_p.

With n electrons per unit volume, mean energy u, input power p per electron, and sums over modes taken per unit volume,

du/dt = p − (1/n) Σ_q ħω λΓ_q(N_e − N_q).

**The two delays in series**

In the steady state dN_q/dt = 0. Collecting the terms in N_q gives

N_q = (N_L + λΓ_qτ_pN_e)/(1 + λΓ_qτ_p),

N_e − N_q = (N_e − N_L)/(1 + λΓ_qτ_p).

Inserting this in the loss term and dividing numerator and denominator by λΓ_q gives the power lost per electron:

P = (1/n) Σ_q ħω(N_e − N_L)/[τ_p + 1/(λΓ_q)].

For λΓ_qτ_p ≪ 1 a mode stays near N_L and its power is proportional to λ. For λΓ_qτ_p ≫ 1 it fills up to N_e, reabsorption nearly cancels emission, and its power approaches ħω(N_e − N_L)/τ_p, which contains no coupling.

At fixed T_e, the derivative of a mode's power with respect to λ is proportional to Γ_q/(1 + λΓ_qτ_p)². This is positive and decreases with λ, so more coupling always helps in this model, but each equal addition helps less. The fractional return is

s = d ln P/d ln λ = average of 1/(1 + λΓ_qτ_p), weighted by the power of each mode.

The product τ_pP depends on λ and τ_p only through λτ_p, so −d ln P/d ln τ_p = 1 − s. What the power loses in sensitivity to coupling it gains in sensitivity to lifetime. Once s falls below 1/2, a small fractional cut in τ_p raises P more than the same fractional rise in λ.

**Why the total does not stop dead**

The ceiling holds for each mode, but Γ_q differs between modes. For unscreened Fröhlich coupling in a volume V,

|M_q|² = e²ħωκ/(2ε₀Vq²), κ = 1/ε_∞ − 1/ε_s,

where ε_∞ and ε_s are the high-frequency and static dielectric constants. The golden rule, with a factor 2 for spin and the identity f(1 − f′) − f′(1 − f) = f − f′, gives

Γ_q = (2π/ħ)|M_q|² · 2Σ_k [f(E_k) − f(E_k + ħω)] δ(E_{k+q} − E_k − ħω).

Split k into k∥ along q and k⊥ across it. The delta function contains ħ²(2k∥q + q²)/(2m) − ħω, so it fixes

k∥ = (q₀² − q²)/(2q), q₀² = 2mω/ħ,

and contributes a factor m/(ħ²q). The sum 2Σ_k becomes (V/2π²)∫dk∥ ∫k⊥dk⊥, and k⊥dk⊥ = m dE/ħ². Therefore

Γ_q = [m²e²ωκ/(2πε₀ħ⁴q³)] ∫ [f(E) − f(E + ħω)] dE,

integrated upwards from the least energy that permits the process,

E_min = ħ²k∥²/(2m) = ħω(q₀² − q²)²/(4q²q₀²).

The integral of f from E_min is k_BT_e ln{1 + exp[(μ − E_min)/k_BT_e]}, and the shifted term is the same with μ − ħω in place of μ:

∫ [f(E) − f(E + ħω)] dE = k_BT_e ln( {1 + exp[(μ − E_min)/k_BT_e]} / {1 + exp[(μ − ħω − E_min)/k_BT_e]} ).

E_min vanishes at q₀ and grows as q²/q₀² for large q and as q₀²/q² for small q. Far from q₀, Γ_q thus falls as exp(−E_min/k_BT_e), apart from powers of q. Stronger coupling saturates the central modes and recruits new ones at the edges, where λΓ_qτ_p ≈ 1. The upper edge supplies nearly all of the further gain, because far more modes lie there. At the upper edge, to leading order, q² ≈ 4q₀²(k_BT_e/ħω) ln λ, so the number of active modes eventually grows as (ln λ)^(3/2). This limit is approached slowly: at 1000 K the estimate exceeds the actual edge by about 30 % for λ = 10 to 1000. A finite set of modes has a strict total ceiling; in the continuum, the return fades without a sharp stop.

**Numbers for a GaN-like channel**

Take rough typical parameters: n = 10¹⁸ cm⁻³, m = 0.2 electron masses, ħω = 92 meV, ε_∞ = 5.3, ε_s = 8.9, τ_p = 1 ps and T_L = 300 K.

Consider first the mode at q₀ with T_e held at 1000 K. There N_e = 0.524, N_L = 0.029 and 1/Γ_q = 0.392 ps, so at λ = 1 its power is

92 meV × (0.524 − 0.029)/(1 + 0.392) ps ≈ 33 meV/ps.

Doubling the coupling shortens the total delay from 1.392 to 1.196 ps, a gain of 16 %. Unlimited coupling would leave 1 ps and a gain of 39 %.

Summed over modes at the same T_e, the loss is 1.13 eV/ps per electron, against 2.97 eV/ps if the phonons were held at T_L. Doubling λ raises the sum by 49 %, more than for the q₀ mode, because weakly coupled modes still respond. Starting from λ = 0.01, 1, 10 and 100, the gain on doubling is 93, 49, 34 and 24 %. The large values of λ display the structure of the equations, not a possible material: the Fröhlich constant is 0.415 at λ = 1 and scales with λ, while the golden rule assumes weak coupling.

Now drive the channel at F = 40 kV/cm with drift velocity v = 10⁷ cm/s, which is 100 nm/ps. The input is

p = eFv = 0.004 eV/nm × 100 nm/ps = 0.4 eV/ps per electron.

With p held fixed, the condition P = p gives these electron temperatures:

λ = 1: 589 K (397 K with phonons held at 300 K)
λ = 2: 523 K (352 K)
λ = 4: 480 K (327 K)
λ = 16: 427 K (307 K)

At λ = 1 the q₀ mode has N_q = 0.163, close to N_e = 0.195, and corresponds to a phonon temperature of 543 K. Its net emission is (0.195 − 0.163)/(0.195 − 0.029) ≈ 19 % of what a cold mode would accept at the same T_e. The return is s = 0.52, so coupling and lifetime matter almost equally here. Accordingly, halving τ_p at λ = 1 also gives 523 K, within 0.1 K of doubling λ; the near equality follows from s being close to 1/2 and is not an identity.

**Cooling after the drive is removed**

If the phonons start cold (N_q = N_L), as after a very short heating pulse, the first energy transfer at a given T_e is proportional to λ. After a steady drive the phonons are already hot, and the initial loss equals the former input p, whatever the coupling. The final return to T_L behaves differently. For small temperature deviations θ_e of the electrons and θ_q of the modes, with heat capacities per electron C_e and C_q = (ħω/n) dN_L/dT_L,

C_e dθ_e/dt = −Σ_q λΓ_qC_q(θ_e − θ_q),

C_q dθ_q/dt = λΓ_qC_q(θ_e − θ_q) − C_qθ_q/τ_p.

In the variables √C θ the matrix is symmetric, so the slowest decay rate is the minimum, over all choices of the deviations, of

[Σ_q λΓ_qC_q(θ_e − θ_q)² + Σ_q C_qθ_q²/τ_p] / [C_eθ_e² + Σ_q C_qθ_q²].

This ratio never falls when λ rises, so the slowest time never lengthens. Setting all deviations equal removes the coupling term and leaves C_p/[τ_p(C_e + C_p)], where C_p = Σ_q C_q. The minimum cannot exceed this trial value, hence

t_slow ≥ τ_p(1 + C_e/C_p).

For a finite set of coupled modes, very strong coupling draws all temperatures together and t_slow approaches the bound. In the example t_slow falls from 3.9 ps at λ = 0.01 to 1.06 ps at λ = 1, and only to 1.02 ps at λ = 100.

**How far this applies to a real channel**

The result is sensitive to the lifetime: at λ = 1 and fixed p, τ_p = 0.5 or 2 ps gives 523 or 679 K. GaN transistors often use a thin electron layer, denser than this bulk-like channel, so the numbers do not transfer directly. Static Debye screening raises 589 K to 603 K; this overstates the effect, because the electrons screen less well at short wavelengths and at the phonon frequency. The plasmon energy, 36 meV, lies well below 92 meV; at higher density the two approach and mixed modes would be needed. Nonparabolicity raises the mass by about 3 % at the mean energy, and the field is about 1 % of a rough breakdown field. Without heat removal the lattice warms by roughly 20 K/ns (estimated with the classical heat capacity 3k_B per atom), so a fixed 300 K describes short pulses, not continuous operation.

Two assumptions matter more than screening or nonparabolicity. The first is the absence of drift. Drifting electrons see a phonon energy ħω − ħq·v, and ħq₀v ≈ 46 meV is half of ħω. Strong coupling then drives forward modes with ħq·v < ħω towards a Bose occupation at this reduced energy, above N_e, so they carry more power at the same T_e. With v fixed, T_e becomes 522 K at λ = 1 and 351 K at λ = 8, against 589 and 450 K without drift. The lifetime still limits each such mode at given T_e and v, but from λ = 1 to λ = 8 the electron temperature falls by 171 K, against 139 K without drift. Modes with ħq·v > ħω are amplified rather than damped; they carry 4 % of the power at λ = 1 and 8 % at λ = 8. Holding v fixed also ignores momentum balance. The LO drag equals a field of 16 kV/cm at λ = 1 and 31 kV/cm at λ = 8, so other scattering must supply the rest of the 40 kV/cm. At λ = 32 the drag would exceed the field and T_e would fall below T_L, so the trend cannot be extended. In a device at fixed field, stronger coupling would change v and hence p.

The second is a thermal high-energy tail. An electron at 1.5ħω emits in about 16 fs, whereas Coulomb collisions, with the Coulomb logarithm simply set to 1, need some 60 fs to supply one phonon energy. A crude correction multiplies the coupling by 16/(16 + 60) ≈ 0.2 and gives a temperature near 1000 K. This value is very uncertain: a Coulomb logarithm of 2 would give about 780 K, and one of 0.5 about 1500 K. The correction also ignores refilling of the tail by phonon absorption, which scales with λ: in the driven example absorption balances about 78 % of the emission events at λ = 1, and the net loss is one phonon energy per ħω/p = 230 fs, well above the 60 fs refill time. The field feeds the tail too, accelerating an electron from rest to ħω in about 110 fs. The correction therefore probably overstates the effect. The Coulomb refill time does not shrink with λ, so it can act as a second series delay, but its size is not established here. The driven temperatures above therefore illustrate the phonon bottleneck and are not predictions for a particular device. Further values are in the numerical output below.

Table of computed values

```
inputs: n 1.0e+18 cm^-3, mass 0.2 m_e, LO 92.0 meV
inputs: eps_inf 5.3, eps_static 8.9, tau_p 1.0 ps, T_L 300.0 K
inputs: field 40.0 kV/cm, drift 1.0e+07 cm/s
input power per electron 0.400 eV/ps
q0 0.6949 nm^-1; Froehlich constant 0.415
at T_e 1000 K: N_e 0.5240, N_L 0.0293
  1/Gamma at q0, lambda=1: 0.3921 ps
lambda | P eV/ps | cold-phonon P eV/ps | s | gain on doubling %
  0.01 | 0.0285 | 0.0297 | 0.9633 | 93.14
  0.1 | 0.2258 | 0.2967 | 0.8073 | 71.00
  1 | 1.1335 | 2.9667 | 0.6020 | 49.04
  10 | 3.7494 | 29.6670 | 0.4438 | 34.13
  100 | 9.0290 | 296.6702 | 0.3263 | 24.16
  1000 | 17.3406 | 2966.7019 | 0.2459 | 17.81
window at lambda=1000: q/q0 from 0.136 to 3.993
  window estimate / full power 0.9469
driven: lambda | T_e K | T_e K with phonons held cold
  0.25 | 910.6 | 647.5
  0.5 | 698.1 | 480.9
  1 | 589.0 | 397.2
  2 | 523.4 | 351.8
  4 | 480.1 | 327.1
  8 | 449.6 | 313.9
  16 | 427.0 | 307.1
time integration, lambda=1: T_e 588.98 K
driven mode q0: N 0.1631, N_e 0.1951, mode temperature 543.4 K
driven marginal return s at lambda=1: 0.5164
tau_p 0.5 ps, lambda=1: T_e 523.4 K
tau_p 2.0 ps, lambda=1: T_e 679.3 K
slowest small-signal cooling time near T_L: lambda | ps
  0.001 | 36.0310
  0.01 | 3.8868
  0.1 | 1.1962
  1 | 1.0618
  10 | 1.0327
  100 | 1.0210
lower bound, all grid modes (q < 8 q0): 1.0013 ps
modes 0.5-2 q0 only, lambda=1e5: 1.0780 ps, bound 1.0780 ps
neglected effects, driven example:
  with drift, lambda=1: T_e 521.7 K
  with drift, lambda=2: T_e 446.7 K
  with drift, lambda=8: T_e 351.0 K
  with static screening, lambda=1: T_e 603.4 K
  plasmon energy 36.1 meV
  tail at 1.5 LO energies: emission 15.6 fs, refill 55.6 fs
  coupling cut to 0.219 by slow refill: T_e 976.1 K
  mean energy 78.3 meV, mass rise 2.9 %
  lattice heating without heat removal 17.4 K/ns
  field / rough breakdown field 0.0133
```
